\section*{How two nitrogens empty an oxygen vacancy in hafnia}

\section{Two electrons and two distant holes}

Take one neutral oxygen vacancy in HfO$_2$ and two neutral nitrogen atoms on oxygen sites, all far apart. The vacancy holds two electrons in a level inside the band gap. Each nitrogen has one electron fewer than the oxygen it replaces, and so has one hole in its 2p shell.

Measure electron energies from the valence-band edge. Let the two vacancy electrons have a mean energy of $4.0$ eV each, and let a nitrogen accept an electron at $a=0.6$ eV. Moving both electrons changes the energy by
\begin{equation}
2(0.6-4.0)\ \mathrm{eV}=-6.8\ \mathrm{eV}.
\end{equation}
The electrons move because empty states lie far below them. Both 2p shells are then full, no spin is unpaired, and the vacancy is empty.

This case already contains the main cause. It leaves open what the nitrogens do by being close, whether bonding spoils the closed shell, and where the emptied level goes. An empty level has not ceased to exist. The claim to be justified is therefore that the \emph{occupied} vacancy level disappears from the gap. Filled nitrogen levels near the valence edge, and an empty vacancy level, may remain.

\section{Contribution one: the electron count}

Consider $N$ hafnium atoms and $2N-1$ anions, of which $m$ are nitrogen. The neutral atoms bring 4 valence electrons per Hf, 6 per O and 5 per N. A closed anion shell, $s^2p^6$, needs 8. The surplus is
\begin{align}
S&=4N+6(2N-1-m)+5m-8(2N-1)\nonumber\\
&=4N-2(2N-1)-m=2-m .
\label{eq:count}
\end{align}
One nitrogen leaves one surplus electron, two leave none, and three leave a hole.

Counting says what is possible. It does not say that the electrons prefer the nitrogens; that needs energies. I use a model with one vacancy orbital and three 2p orbitals on each nitrogen. The oxygen bands are taken as full and the hafnium bands as empty, and neither responds except through screening.

\section{Contribution two: repulsion and the lattice}

Let $n$ be the number of electrons on the vacancy. They repel each other, and the surrounding ions move when $n$ changes. Describe that motion by one dimensionless coordinate $x$:
\begin{equation}
E_V(n,x)=e_1n+\frac U2n(n-1)+Rx^2-2Rnx .
\label{eq:vac}
\end{equation}
Here $e_1$ is the level of the first electron when the lattice is relaxed around the empty vacancy ($x=0$), $U$ is the repulsion of two electrons, and $R$ is the relaxation energy for one. At fixed $n$,
\begin{equation}
\frac{\partial E_V}{\partial x}=2R(x-n)=0\quad\Rightarrow\quad x=n ,
\end{equation}
and the last two terms of (\ref{eq:vac}) become $Rn^2-2Rn^2=-Rn^2$. The relaxed energies are
\begin{equation}
E_V(0)=0,\quad E_V(1)=e_1-R,\quad E_V(2)=2e_1+U-4R .
\end{equation}

The example uses round values: $e_1=4.8$, $U=1.2$ and $R=0.7$ eV. Then $E_V(1)=4.1$ eV and
\begin{equation}
E_V(2)=9.6+1.2-2.8=8.0\ \mathrm{eV},
\end{equation}
which is the $4.0$ eV per electron of the opening case. Adding the second electron costs $8.0-4.1=3.9$ eV, less than the first. The difference is $U-2R=-0.2$ eV: relaxation slightly outweighs repulsion, so electrons enter or leave this model vacancy preferably in pairs.

If one electron is removed too fast for the ions to follow, $x$ stays at 2. The level from which it comes is
\begin{align}
L_{\rm occ}&=E_V(2,2)-E_V(1,2)\nonumber\\
&=(2e_1+U+4R-8R)-(e_1+4R-4R)\nonumber\\
&=e_1+U-4R=3.2\ \mathrm{eV}.
\label{eq:occ}
\end{align}
This is the occupied gap level that nitrogen is meant to remove.

\section{Contribution three: Coulomb attraction}

Count charges relative to the perfect oxide. A vacancy with $n$ electrons has charge $q_V=2-n$ in units of $e$. A nitrogen with a full 2p shell has $q_N=-1$; with one hole it has $q_N=0$. Before transfer all three defects are neutral. Afterwards they carry $+2,-1,-1$.

Treat them as point charges screened by the static relative permittivity $\varepsilon_r$:
\begin{equation}
W=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r},\qquad
W'=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r'} .
\end{equation}
The vacancy--nitrogen distance is $r=0.26$ nm. The two nitrogens lie at right angles seen from the vacancy, so $r'=\sqrt2\,r=0.368$ nm. With $\varepsilon_r=20$, $W=0.277$ eV and $W'=0.196$ eV.

The Coulomb energy after both transfers is
\begin{equation}
2\,(2)(-1)W+(-1)(-1)W'=-4W+W'=-0.912\ \mathrm{eV}.
\end{equation}
After one transfer the charges are $+1,-1,0$, which gives $-W$. The energies of moving one and two electrons, with the lattice relaxed each time, are therefore
\begin{align}
D_1&=a+(e_1-R)-W-E_V(2),\label{eq:D1}\\
D_2&=2a-4W+W'-E_V(2).\label{eq:D2}
\end{align}
In numbers,
\begin{align}
D_1&=0.6+4.1-0.277-8.0=-3.58\ \mathrm{eV},\nonumber\\
D_2&=1.2-0.912-8.0=-7.71\ \mathrm{eV}.
\end{align}

Of the $7.71$ eV gained, $6.80$ eV is the difference of levels and $0.91$ eV comes from proximity. The nitrogens need not be neighbours in order to accept the electrons. Being neighbours binds the complex and, as shown below, raises the emptied level.

\subsection{When the transfer fails}

The empty vacancy is the ground state if $D_2<0$ and $D_2<D_1$. Solving each inequality for $a$ gives
\begin{align}
a&<a^*=\tfrac12\left[E_V(2)+4W-W'\right],\\
a&<e_1-R+3W-W' .
\end{align}
With the other parameters held fixed, the limits are $4.46$ and $4.73$ eV. The first is the stricter. Without hopping, the vacancy keeps both electrons above $a^*$ and the argument fails. Many-electron diagonalization with a very small hopping, $1$ meV, and a relaxed lattice found this reversal within $1$ meV of the formula. With the hopping of $0.5$ eV introduced below, the change is gradual instead, and $n_V$ passes 1 near $a=4.7$ eV. The chosen $a=0.6$ eV lies almost $4$ eV below $a^*$, so the conclusion does not hang on the precise acceptor level.

Could there be a range of $a$ in which one electron moves and the other stays? It would require $D_1<0$ and $D_1<D_2$, that is,
\begin{equation}
e_1-R+3W-W'<a<e_1+U-3R+W .
\end{equation}
Such a range exists if $U-2R>2W-W'$. Here the left side is $-0.20$ eV and the right side $+0.36$ eV, so without hopping there is none. A vacancy with stronger repulsion or weaker relaxation could have one.

\subsection{The path on the ground-state surface}

Hold the lattice at $x=2$, where it was relaxed around the filled vacancy. Without hopping, the lowest energies for $n=2,1,0$ are
\begin{align}
&E_V(2)=8.0\ \mathrm{eV},\nonumber\\
&e_1+a-W=5.12\ \mathrm{eV},\nonumber\\
&4R+2a-4W+W'=3.09\ \mathrm{eV}.
\end{align}
The empty vacancy is already lowest before $x$ changes. (The energies $a$, $W$ and $W'$ still contain the response of the other ions.) With the hopping introduced next, the ground state at $x=2$ has $n_V=0.165$, and a scan from $x=-0.5$ to $2.5$ found a single minimum. The filled vacancy is thus no competing minimum of the ground-state surface. This says nothing about speed. A system prepared with the electrons on the vacancy starts on an excited surface and must give off several eV as light or lattice vibrations. The rate of that process lies outside the model.

\section{Contribution four: covalent mixing}

Electrons can hop between the vacancy orbital and the 2p orbital on each nitrogen that points towards it. The vacancy orbital is taken as spherical, so the other two 2p orbitals do not couple, by symmetry about the connecting line. Let the hopping energy be $t=0.5$ eV. The diagonalizations also charge an extra $3.0$ eV for a second hole on the same nitrogen; the formulas below involve no such state. Does mixing put electrons back into the vacancy?

Start from the closed shell at $x=0$, whose energy is $2a-4W+W'$. One hop gives one vacancy electron and one nitrogen hole, with charges $+1,0,-1$ and energy $e_1+a-W$. The cost is
\begin{align}
G&=(e_1+a-W)-(2a-4W+W')\nonumber\\
&=e_1-a+3W-W'=4.83\ \mathrm{eV}.
\end{align}
There are two nitrogens and two spins, hence four such states. Each enters with first-order amplitude of magnitude $t/G$. To leading order,
\begin{equation}
\Delta E=-\frac{4t^2}{G},\qquad n_V=\frac{4t^2}{G^2}.
\label{eq:mix}
\end{equation}
The two results agree with each other, since $n_V=\partial\Delta E/\partial e_1$. At $t=0.02$ eV and $x=0$, diagonalization reproduced both within one part in a thousand. At $t=0.5$ eV the formula gives $n_V=0.043$ and diagonalization with a relaxed lattice gives $0.041$. The formula is about 5\% high relative to the latter.

This $0.04$ electron is not a leftover gap electron. Let $v$ be the vacancy orbital and $s$ the even combination of the two pointing 2p orbitals. A filled bonding orbital,
\begin{equation}
\phi=\cos\theta\,s+\sin\theta\,v ,
\end{equation}
holds two paired electrons and places $2\sin^2\theta$ of them on the vacancy. A fractional $n_V$ is thus compatible with a closed shell. The test is the set of natural occupations, the eigenvalues of the one-electron density matrix summed over spin. For the complex, six are $2.0000$ and one is $0.0000$ to the digits printed, and the total spin is zero. Mixing changes the shape of the filled orbitals, not their filling.

Diagonalization with zero to three nitrogens, each next to the vacancy, gives:
\begin{center}
\begin{tabular}{ccccc}
$m$ & $S$ & $n_V$ & N holes & unpaired\\
0 & 2 & 2.000 & 0.000 & 0\\
1 & 1 & 1.013 & 0.013 & 1\\
2 & 0 & 0.041 & 0.041 & 0\\
3 & $-1$ & 0.054 & 1.054 & 1
\end{tabular}
\end{center}
The rule (\ref{eq:count}) holds up to the small mixing. One nitrogen leaves a singly occupied vacancy level, provided the complex is isolated. Two distant complexes of this kind that can exchange electrons gain about $0.2$ eV by becoming one filled and one empty vacancy, because $U-2R<0$. In an isolated complex, a third nitrogen finds no electron to take and keeps its hole. With $\varepsilon_r=20$ this is a new trap, at $a-2W+2W'=0.44$ eV without hopping. Two is the number that closes the shell.

\section{Where the levels go}

\subsection{The vacancy level}

An electron added to the complex at $x=0$ goes to the vacancy. Without hopping, the final charges are $+1,-1,-1$ and the Coulomb energy is $-2W+W'$. The level is
\begin{align}
L_{\rm empty}&=(e_1+2a-2W+W')-(2a-4W+W')\nonumber\\
&=e_1+2W=5.35\ \mathrm{eV}.
\end{align}
Subtracting (\ref{eq:occ}) separates the causes of the rise:
\begin{align}
L_{\rm empty}-L_{\rm occ}&=4R-U+2W\nonumber\\
&=2.80-1.20+0.55=2.15\ \mathrm{eV}.
\label{eq:rise}
\end{align}
The comparison is between removal from the filled vacancy in its own relaxed lattice and addition to the empty one in its own. The lattice term is the largest: the ions no longer arrange themselves to stabilise vacancy electrons. Loss of the partner electron acts the other way, because a newcomer meets no repulsion. The two negative nitrogens supply the last $0.55$ eV. Any process that empties the vacancy would give the first two terms; the third is the part due to the neighbours.

Hopping pushes the level up a little more. The closed shell is lowered by $4t^2/G$. With one electron on the vacancy, the Pauli principle leaves two of the four hops. Each leads to a filled vacancy and one nitrogen hole, with charges $0,0,-1$ and no Coulomb energy, at a cost
\begin{align}
G'&=(2e_1+U+a)-(e_1+2a-2W+W')\nonumber\\
&=e_1+U-a+2W-W'=5.76\ \mathrm{eV}.
\end{align}
The addition level therefore shifts by
\begin{equation}
\frac{4t^2}{G}-\frac{2t^2}{G'}=0.207-0.087=0.12\ \mathrm{eV}.
\end{equation}
This would give $5.47$ eV. Diagonalization gives $5.41$ eV, because the relaxed complex has $x=0.041$ and not zero, which lowers the level by $2Rx=0.06$ eV.

The gap is $5.8$ eV, so the empty level is still $0.4$ eV below the conduction edge. If the lattice relaxes around one captured electron, the level falls to $4.75$ eV. For two captured electrons it is $4.66$ eV each. The complex has no occupied vacancy level, but it remains an electron trap about $1$ eV deep.

\subsection{The nitrogen levels}

Now remove an electron from a filled nitrogen. The charges become $+2,0,-1$, and without hopping the energy is $a-2W$. The level is
\begin{equation}
(2a-4W+W')-(a-2W)=a-2W+W'=0.24\ \mathrm{eV}.
\end{equation}
An isolated filled nitrogen has its level at $0.6$ eV. The positive vacancy pulls it down by $2W$, and the other nitrogen pushes it up by $W'$. With hopping it is $0.23$ eV, and $99.5\%$ of the removed electron comes from the nitrogens. For $a=0.6$ eV the highest filled level of the complex is thus a nitrogen state just above the valence edge, in place of a vacancy state at $3.2$ eV. Unlike the emptying of the vacancy, this position follows $a$ almost one for one: for $a=2.5$ eV the filled nitrogen level lies at $2.1$ eV, deep in the gap.

The model has no lattice coordinate for a nitrogen hole; its relaxation is contained in $a$. A fast removal would leave that hole unrelaxed, at higher final energy, and so would place the level lower than $0.23$ eV.

\section{Weighing what was left out}

\paragraph{Screening.} Point charges in a continuum are doubtful at $0.26$ nm. The opposite extreme lets the electrons alone screen, with $\varepsilon_r=4.5$. Both Coulomb energies then grow by $20/4.5=4.4$, to $W=1.23$ and $W'=0.87$ eV. The vacancy stays empty, with $n_V=0.020$. The empty level rises to $7.3$ eV, above the conduction edge, and the nitrogen level without hopping becomes $0.6-2.46+0.87=-1.0$ eV, below the valence edge. The relaxed one- and two-electron trap levels, $6.6$ and $6.5$ eV, are also above the conduction edge; they leave the gap only for $\varepsilon_r$ below about $6.4$. In this limit, and for $a=0.6$ eV, the complex has no level in the gap. The nitrogen level moves with $a$ and returns to the gap for $a$ above about $1.6$ eV. The filling of the nitrogen holes is thus robust against screening, while complete clearance of the gap depends on it.

\paragraph{Nitrogen--nitrogen hopping.} In $s$, the lobes that face the vacancy have the same sign and overlap in phase. Direct hopping between them is therefore expected to be negative, which lowers $s$ and weakens the mixing. To test the unfavourable case, take the opposite sign: a hopping of $+0.3$ eV raises $s$ by $0.3$ eV and brings it nearer the vacancy level. Replacing $G$ by $G-0.3$ eV in (\ref{eq:mix}) predicts that $n_V$ grows by a factor $(4.83/4.53)^2=1.14$. Diagonalization gives $0.046$ in place of $0.041$, a factor of $1.13$. Either sign raises the highest filled nitrogen level from $0.23$ eV: to $0.41$ eV for $+0.3$ eV, and to $0.53$ eV for $-0.3$ eV, which pushes up the odd combination that does not mix with the vacancy.

\paragraph{Temperature.} Returning one electron to the vacancy, with relaxation but without hopping, costs $D_1-D_2=4.13$ eV. At an annealing temperature of $1273$ K, $k_BT=0.11$ eV, so thermal return is negligible. Without hopping, taking both nitrogens away costs $4W-W'=0.91$ eV and taking only one away costs $2W-W'=0.36$ eV. The covalent energy is lost as well, so with hopping the costs are $1.12$ eV, about $10k_BT$, and $0.46$ eV, about $4k_BT$. Whether the complexes stay assembled during an anneal therefore also depends on the nitrogen concentration and on how fast the atoms move. If one nitrogen leaves, the vacancy loses half of the upward shift $2W$; if both leave, it loses all of it. It remains empty if no other source supplies electrons. Near the contact considered below, at $4.3$ eV, a vacancy that has lost both can refill. With one nitrogen left, its pair level without hopping is $4.0+W=4.28$ eV, so close to the contact level that the model cannot decide.

\paragraph{Field.} At $5$ MV/cm the potential energy changes by $0.13$ eV over $0.26$ nm, far less than $|D_2|$.

\paragraph{Contact.} A nearby electrode can supply or take electrons, which the count (\ref{eq:count}) excludes. Place the silicon conduction edge $1.5$ eV below that of the oxide, at $4.3$ eV. In equilibrium with electrons at that level, the bare vacancy is filled, since its pair level is $4.0$ eV. The complex is empty, since its lowest trap level is $4.66$ eV. The margin is $0.36$ eV. A field that lowers the oxide levels relative to the silicon uses it up at a depth of $1$ nm when
\begin{equation}
F=\frac{0.355\ \mathrm{V}}{1\ \mathrm{nm}}=3.6\ \mathrm{MV/cm}.
\end{equation}
Beyond this field the trap can refill. The estimate assumes that silicon touches the hafnia. Real gate stacks usually have a thin SiO$_2$ layer between them, which takes part of the voltage. With $0.5$ nm of SiO$_2$ of permittivity $3.9$, the field in the hafnia that refills the same trap is only $0.355\ \mathrm{V}/(1+0.5\times20/3.9)\ \mathrm{nm}=1.0$ MV/cm. Deeper traps refill at still smaller fields. A contact level below $4.0$ eV would instead empty the bare vacancy without any nitrogen.

\section{The model beside real hafnia}

The gap, the static permittivity and fields of a few MV/cm are roughly typical of hafnia gate oxides. The values of $e_1$, $U$, $R$, $a$ and $t$ are round choices in a plausible range, not measurements or a first-principles calculation. Real films may be monoclinic, with two kinds of oxygen site, or amorphous, so the levels spread. The assumption most directly broken is that each vacancy has two nitrogens. In the model, an isolated vacancy with one nitrogen keeps $n_V=1.01$ instead of $0.04$. Adding two nitrogens per vacancy is therefore a sound aim under stated conditions: they sit on oxygen sites, their acceptor levels lie well below the vacancy level, the electrons can reach them, and the contact does not refill the trap. Excess nitrogen leaves holes, or negative charge where a contact such as the silicon above fills them. The numerical output lists the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough hafnia regime)
band gap: 5.8 eV
static relative permittivity: 20
vacancy-N distance: 0.26 nm
N-N distance: 0.368 nm
e1: 4.8 eV
U: 1.2 eV
R: 0.7 eV
acceptor level a: 0.6 eV
hole repulsion on N: 3.0 eV
hopping t: 0.5 eV
W: 0.277 eV
W': 0.196 eV
GROUND STATES: m, surplus, n_V, N holes, unpaired
0, 2, 2.000, 0.000, 0.000
1, 1, 1.013, 0.013, 1.000
2, 0, 0.041, 0.041, 0.000
3, -1, 0.054, 1.054, 1.000
smallest natural occupation: 0.0000
next natural occupation: 2.0000
TRANSFER
D1, one electron moved: -3.577 eV
D2, both electrons moved: -7.712 eV
D2 for distant nitrogens: -6.800 eV
Coulomb binding of the complex: -0.912 eV
reversal acceptor level a*: 4.456 eV
n_V in the old vacancy lattice x=2: 0.165
MIXING
G: 4.835 eV
G': 5.758 eV
n_V, second order: 0.0428
n_V, diagonalization: 0.0406
LEVELS above the valence edge
filled vacancy level, no nitrogen: 3.200 eV
empty vacancy level, no hopping: 5.354 eV
empty vacancy level, with hopping: 5.415 eV
N 2p removal level, no hopping: 0.242 eV
N 2p removal level, with hopping: 0.226 eV
share of removed electron from N: 0.995
relaxed one-electron trap level: 4.745 eV
relaxed pair trap level, per electron: 4.655 eV
NEGLECTED EFFECTS
electronic-only permittivity: 4.5
n_V with that screening: 0.0198
empty level with that screening: 7.304 eV
n_V with N-N hopping 0.3 eV: 0.0458
thermal energy at 1273 K: 0.110 eV
relaxed return of one electron to V: 4.135 eV
V-N energy drop at 5 MV/cm: 0.130 eV
silicon contact level: 4.300 eV
bare-vacancy pair level per electron: 4.000 eV
field filling the trap at 1 nm: 3.55 MV/cm
\end{verbatim}
